# Dispersion Energy of an Atom above an Inert Slab

## The form of the answer

A neutral, spherical atom without a permanent dipole stands at height $x$ above a flat insulating solid that fills a half-space. Its mean dipole vanishes, and the static field that surface ions may exert on the atom is neglected. The attraction considered here comes from correlated fluctuations: a momentary atomic dipole polarises the solid, and the resulting field acts back on the atom.

The half-space has no length of its own when treated as a continuum. The field of a dipole falls as the inverse cube of distance, so the returned field, per unit dipole, must be a pure number divided by $x^3$. To leading order the energy is linear in the atomic polarisability $\alpha_A$, which is a volume in Hartree atomic units. Hence

$$E(x)=-\frac{C_3}{x^3},\qquad C_3=\alpha_A\,\bar\omega\,F, \tag{1}$$

where $\bar\omega$ is an electronic excitation energy and $F$ is a dimensionless function of the dielectric constant $\varepsilon$ and of frequency ratios. Retardation is neglected, which requires $x\ll c/\bar\omega$. Overlap and chemical bonding are also left out.

The model below fixes $\bar\omega$ and $F$. Its result can serve as a rough first estimate of the dispersion attraction between an inert surface and a weakly bonding atom, such as the superheavy elements copernicium (Cn) and flerovium (Fl); its approximations can each change the magnitude by tens of per cent, as the worked example shows.

## Two fluctuating dipoles

Let the atom $A$ and one building block $S$ of the solid each be an isotropic harmonic oscillator, with frequencies $\omega_A,\omega_S$ and static polarisabilities $\alpha_A,\alpha_S$. In mass-weighted displacements $\mathbf u$ the potential energy of each is $\tfrac12\omega^2u^2$, and its dipole is $\boldsymbol\mu=\sqrt{\alpha}\,\omega\,\mathbf u$. This normalisation is right because a static field $\mathbf f$ gives $\omega^2\mathbf u=\sqrt\alpha\,\omega\,\mathbf f$, hence $\boldsymbol\mu=\alpha\mathbf f$.

At separation $R$ along $\mathbf n$ the dipole interaction is

$$V=\frac{\boldsymbol\mu_A\cdot\boldsymbol\mu_S-3(\boldsymbol\mu_A\cdot\mathbf n)(\boldsymbol\mu_S\cdot\mathbf n)}{R^3}. \tag{2}$$

It separates into three directions with factors $t=1,1,-2$. The squared mode frequencies in each direction are the eigenvalues of

$$\begin{pmatrix}\omega_A^2&c\\ c&\omega_S^2\end{pmatrix},\qquad c=\frac{t\sqrt{\alpha_A\alpha_S}\,\omega_A\omega_S}{R^3}. \tag{3}$$

The trace and determinant give the sum of the mode frequencies $\Omega_1,\Omega_2$:

$$(\Omega_1+\Omega_2)^2=\omega_A^2+\omega_S^2+2\sqrt{\omega_A^2\omega_S^2-c^2}
\simeq(\omega_A+\omega_S)^2-\frac{c^2}{\omega_A\omega_S}.$$

Taking the root to the same order and halving, the zero-point energy changes by

$$\Delta=\tfrac12(\Omega_1+\Omega_2-\omega_A-\omega_S)\simeq-\frac{c^2}{4\omega_A\omega_S(\omega_A+\omega_S)}. \tag{4}$$

Inserting $c$ and summing $t^2=1+1+4=6$ over directions gives

$$E_{AS}=-\frac{C_6}{R^6},\qquad C_6=\frac32\,\alpha_A\alpha_S\,\frac{\omega_A\omega_S}{\omega_A+\omega_S}. \tag{5}$$

London's approximation replaces each frequency by an ionisation energy, $\omega_A\to I_A$ and $\omega_S\to I_S$:

$$C_6\simeq\frac32\,\frac{\alpha_A\alpha_S}{1/I_A+1/I_S}. \tag{6}$$

This replacement is not a consequence of (5). A real atom responds at many frequencies, both below and above its ionisation energy.

## Summing over the solid

Assume that pair energies add and that the building blocks form a continuum of number density $n$. With $z$ the depth measured from the atom and $\rho$ the lateral distance,

$$\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+z^2)^3}=\frac{\pi}{2z^4},\qquad
\int_x^\infty\frac{\pi\,dz}{2z^4}=\frac{\pi}{6x^3}.$$

Therefore

$$E(x)=-\frac{\pi nC_6}{6x^3}. \tag{7}$$

For a slab of thickness $D$ the upper limit is $x+D$, which multiplies (7) by

$$1-\left(\frac{x}{x+D}\right)^3. \tag{8}$$

The product $n\alpha_S$ can be obtained from $\varepsilon$. Consider a cubic site in a solid with uniform polarisation $P$ and macroscopic field $\mathcal E$. Draw a large sphere around the site. The dipoles inside it give no field at the centre, because cubic symmetry makes the sums of $x^2$, $y^2$ and $z^2$ equal on each shell, so $\sum(3z^2-r^2)/r^5=0$. The material outside leaves a surface charge $-P\cos\theta$ on the sphere, whose field at the centre is

$$\int_0^\pi P\cos^2\theta\,2\pi\sin\theta\,d\theta=\frac{4\pi P}{3}.$$

The site thus feels $\mathcal E+4\pi P/3$, and $P=n\alpha_S(\mathcal E+4\pi P/3)$. Define $L=4\pi n\alpha_S/3$. Solving for $P$,

$$\varepsilon-1=\frac{4\pi P}{\mathcal E}=\frac{3L}{1-L},\qquad \varepsilon+2=\frac{3}{1-L},$$

and division gives the Clausius–Mossotti relation

$$L=\frac{4\pi n\alpha_S}{3}=\frac{\varepsilon-1}{\varepsilon+2}. \tag{9}$$

Now put (6) into (7) and replace $n\alpha_S$ by $3L/4\pi$. The numerical factor is $\frac{\pi}{6}\cdot\frac32\cdot\frac{3}{4\pi}=\frac{3}{16}$, so that

$$\boxed{E(x)=-\frac{3}{16}\,\frac{\varepsilon-1}{\varepsilon+2}\,\frac{\alpha_A}{\left(1/I_A+1/I_S\right)x^3}} \tag{10}$$

Density and site polarisability have disappeared together. The energy vanishes for $\varepsilon\to1$, as it must. Here $\varepsilon$ is the electronic dielectric constant. Lattice vibrations may raise the static constant of an ionic solid, but their frequencies $\omega_v$ are far below $I_A$; the factor $\omega_A\omega_v/(\omega_A+\omega_v)\simeq\omega_v$ then makes their contribution small. Using the full static constant with an electronic $I_S$ would count them at the wrong frequency.

## Where the surface lies

In (10), $x$ is measured from the edge of the continuum. For planes of spacing $a$, each plane represents a layer extending $a/2$ to either side, so the edge lies $a/2$ above the top nuclei. The planes are at $z_j=x+(j+\tfrac12)a$, $j=0,1,\dots$

Smear each plane uniformly and write $f(z)=\pi/(2z^4)$. A Taylor expansion about the middle of a layer gives

$$\int_{z_j-a/2}^{z_j+a/2}f\,dz=af(z_j)+\frac{a^3}{24}f''(z_j)+\dots$$

Summing over layers and replacing $\sum_j a f''(z_j)$ by $\int_x^\infty f''dz=-f'(x)$,

$$a\sum_jf(z_j)\simeq\frac{\pi}{6x^3}+\frac{a^2}{24}f'(x)
=\frac{\pi}{6x^3}\left(1-\frac{a^2}{2x^2}\right), \tag{11}$$

since $f'(x)=-2\pi/x^5$. With this origin the pair sum has no correction linear in $a/x$. The expansion needs $x\gg a$ and cannot be trusted at contact, where $x$ and $a$ are comparable.

## Screening by the rest of the solid

Pairwise addition ignores the fact that a polarised site also polarises its neighbours. Within the same oscillator model this can be repaired by treating the solid as a dielectric.

Let $E_n$ be the normal component, pointing into the vacuum, of the atomic dipole's field at the surface. An induced surface charge $\sigma$ adds $2\pi\sigma$ on the vacuum side and $-2\pi\sigma$ inside. Continuity of the normal displacement requires

$$\varepsilon(E_n-2\pi\sigma)=E_n+2\pi\sigma
\quad\Rightarrow\quad
\sigma=\frac{g}{2\pi}E_n,\quad g=\frac{\varepsilon-1}{\varepsilon+1}. \tag{12}$$

Let $s_\rho^2=\rho^2+x^2$ and $u=s_\rho^2$. A unit dipole normal to the surface has $E_n=(2x^2-\rho^2)/s_\rho^5$, and the charge returns the field

$$G_\perp=gx\int_0^\infty\frac{2x^2-\rho^2}{s_\rho^8}\rho\,d\rho
=\frac{gx}{2}\int_{x^2}^\infty\frac{3x^2-u}{u^4}du=\frac{g}{4x^3}.$$

For a parallel unit dipole, $E_n=-3x\rho\cos\phi/s_\rho^5$. The vector from the charge to the atom has parallel component $-\rho\cos\phi$, and the angular integral of $\cos^2\phi$ is $\pi$:

$$G_\parallel=\frac{3gx}{2}\int_0^\infty\frac{\rho^3}{s_\rho^8}d\rho
=\frac{3gx}{4}\int_{x^2}^\infty\frac{u-x^2}{u^4}du=\frac{g}{8x^3}.$$

One normal and two parallel directions give

$$G_\perp+2G_\parallel=\frac{g}{2x^3}. \tag{13}$$

The frequency dependence follows from (9). Each site has polarisability $\alpha_S/(1-\omega^2/I_S^2)$, so $L(\omega)=L/(1-\omega^2/I_S^2)$. From $\varepsilon=(1+2L)/(1-L)$ one finds $g=3L/(2+L)$, and hence

$$g(\omega)=\frac{3L}{2(1-\omega^2/I_S^2)+L}=\frac{g}{1-\omega^2/(sI_S)^2},\qquad s=\sqrt{1+\frac L2}, \tag{14}$$

where $L$ and $g$ without an argument are static values. The surface responds at the single frequency $\omega_s=sI_S$, above that of an isolated site.

A free oscillation of the atomic dipole in one direction requires $1=\alpha_A(\omega)G(\omega)$, or

$$(I_A^2-\omega^2)(\omega_s^2-\omega^2)=\alpha_AG\,I_A^2\omega_s^2.$$

This is the characteristic equation of (3) with $\omega_S\to\omega_s$ and $c^2=\alpha_AG\,I_A^2\omega_s^2$. Equation (4) therefore applies. Summing over directions with (13),

$$E_{\rm scr}(x)=-\frac{\alpha_A g}{8x^3}\,\frac{I_A\omega_s}{I_A+\omega_s}. \tag{15}$$

Since $g=3L/(2s^2)$, division by (10) gives

$$\frac{E_{\rm scr}}{E}=\frac{I_A+I_S}{s\,(I_A+sI_S)},\qquad
\frac1{s^2}<\frac{E_{\rm scr}}{E}<\frac1s. \tag{16}$$

The bounds follow because $(I_A+I_S)/(I_A+sI_S)$ lies between $1/s$ and 1 for $s>1$. Two effects have opposite signs: screening weakens the static response, from $3L/2$ to $g$, while the higher surface frequency recovers part of the loss. Pairwise addition overbinds within this model.

For a dilute or weakly polarisable solid, $L\to0$ and $s\to1$, so (10) and (15) agree. In the opposite limit $\varepsilon\to\infty$, $L\to1$ and $s^2\to3/2$, and the ratio lies between $2/3$ and about $0.82$. That limit is a formal one of the continuum formula: a simple cubic lattice of such oscillators already becomes unstable to an alternating polarisation at $L\simeq0.78$, or $\varepsilon\simeq12$. Nor does the limit make (10) a theory of adsorption on metals, where conduction electrons and chemical bonding matter.

## What decides the order of two atoms

Taking the logarithm of (10) and differentiating at fixed substrate,

$$d\ln|E|=d\ln\alpha_A+\frac{I_S}{I_A+I_S}\,d\ln I_A-3\,d\ln x. \tag{17}$$

The middle coefficient comes from $(1/I_A)/(1/I_A+1/I_S)$. Relativity does not appear explicitly in (10). It acts through the three atomic inputs: a contracted, more tightly bound valence shell tends to lower $\alpha_A$, raise $I_A$ and shorten the contact distance. The first change weakens adsorption and the other two strengthen it. The order of Cn and Fl therefore cannot be read from their polarisabilities alone.

The distance must come from elsewhere, since (10) has no minimum. If a repulsion $B/x^m$ with $m>3$ is added, equilibrium requires $mB/x^m=3C_3/x^3$, and the energy at the minimum is

$$E_{\min}=-\frac{C_3}{x^3}\left(1-\frac3m\right). \tag{18}$$

For $m=9$ the repulsion removes one third of the attraction. Equation (10) evaluated at contact is thus a dispersion energy, not a complete adsorption energy.

## Worked example

Take a substrate with $\varepsilon=4$, $I_S=0.40$ hartree and cubic spacing $a=5$ bohr. Two model atoms stand at $x=5$ bohr, which is 7.5 bohr above the top nuclei. The tight atom has $\alpha_A=25$ bohr³ and $I_A=0.40$ hartree; the loose atom has $\alpha_A=30$ bohr³ and $I_A=0.30$ hartree. These are round model values, not data for Cn, Fl or a named solid.

From (9), $L=3/6=0.5$. For the tight atom,

$$C_3=\frac3{16}\times0.5\times\frac{25}{2.5+2.5}=0.469,\qquad
E=-\frac{0.469}{125}=-0.00375\ \text{hartree},$$

or $-9.85$ kJ/mol. For the loose atom,

$$C_3=\frac3{16}\times0.5\times\frac{30}{3.333+2.5}=0.482,\qquad
E=-\frac{0.482}{125}=-0.00386\ \text{hartree},$$

or $-10.13$ kJ/mol. The loose atom has 20 % more polarisability but only about 3 % more binding. Equation (17) shows why: the polarisability contributes $\ln(30/25)=0.182$, while the ionisation energy contributes about $0.536\times\ln(0.30/0.40)=-0.154$, using the mean of the two slopes 0.500 and 0.571. The remainder is 0.028.

Such a small difference is easily reversed by distance. The energies become equal when the loose atom is 0.94 % farther away, because $1.0094^3\simeq1.028$, which matches the energy ratio of about 1.029 to within rounding. At 5.10 bohr its energy is $-0.00363$ hartree, weaker than that of the tight atom at 5 bohr.

Of the following corrections to (10), all except the one for thickness are larger than this difference:

- **Screening.** Here $s=\sqrt{1.25}=1.118$. Equation (16) gives factors 0.845 (tight) and 0.838 (loose), hence $-0.00317$ and $-0.00323$ hartree. The order survives at equal height. These are continuum factors, used here at $x=a$. For the discrete lattice of coupled oscillators the factors above a nucleus are 0.869 and 0.864, and they approach (16) from about two spacings outward; with layers and screening together the energies are $-0.00231$ and $-0.00236$ hartree, in the same order.
- **Layers.** Directly above a surface nucleus, the discrete pair sum is 0.71 of the continuum value. The two terms in (11) would give 0.50, so the expansion indeed fails here. At six spacings the fitted coefficient of $-a^2/x^2$ is 0.488, close to the limiting $1/2$. Inserting the nuclear distance 7.5 bohr into (10) instead would give a factor $(5/7.5)^3=0.30$, much too small for this pair sum.
- **Thickness.** A slab 15 bohr thick gives $1-(5/20)^3=0.984$ of the half-space energy.
- **Frequencies.** Suppose 22 bohr³ of the loose atom's polarisability responds at 0.30 hartree and 8 bohr³, from a deeper shell, at 1.00 hartree. The second-order energies of the two oscillators add, and the pairwise result is $-0.00454$ hartree, 18 % stronger than (10). If all 30 bohr³ respond at 0.20 hartree, it is $-0.00300$ hartree, 22 % weaker. These spectra are invented, but real errors are of this size or larger: time-dependent Hartree–Fock, which omits correlation, puts the effective frequency of Hg at 0.28–0.29 hartree (depending on basis) against $I=0.38$, about 15 % weaker than (10), and gives about 30 % weaker for Mg.

The first three corrections act on both atoms almost equally at a common height, so they change the magnitude more than the order. The frequency error belongs to each atom separately and can change the order. A reliable comparison therefore needs the frequency-dependent polarisability, or at least an effective frequency, for each atom.

Two neglected effects can be judged from the same numbers. The expansion behind (15) needs $\alpha_AG\ll1$; its largest value is $30\times0.0012=0.036$. The scale of retardation is $c/I_A\simeq343$ bohr for the tight atom. It weakens the screened energy by about 30 % at that height, 3 % at 50 bohr and less than 0.1 % at contact. Charge overlap and higher multipoles at contact are not covered by these estimates.

The numerical output lists the main values of this example; its other values follow from them by short arithmetic. The coupled-lattice screening factors and energies, the Hartree–Fock frequencies and the retardation percentages are not among them; nor is the stability limit quoted in the section on screening, which needs a separate lattice sum, about $5.35/a^3$ for columns of dipoles that alternate in both lateral directions, which gives $L=4\pi/(3\times5.35)\simeq0.78$. The tests behind the numerical output include the zero-point energies of coupled oscillators, the lattice field sum for (9), the surface-charge integrals for (13) and the frequency integrals for the ratio (16). They confirm the algebra of the model, not its accuracy for a real adsorbed atom.

## Values computed for the example and the checks

```
Model substrate and geometry
dielectric constant eps = 4.0 (dimensionless)
substrate ionisation energy = 0.40 hartree
cubic spacing = 5.0 bohr
height x above the edge = 5.0 bohr
height above top nuclei = 7.5 bohr
L = (eps-1)/(eps+2) = 0.5000 (dimensionless)
g = (eps-1)/(eps+1) = 0.6000 (dimensionless)
number density = 0.0080 bohr^-3
polarisability per substrate site = 14.921 bohr^3
lattice dipole sum = -8.3776 (spacing^-3)
-8 pi/3 for comparison = -8.3776 (spacing^-3)
eps from lattice dipole sum = 4.0000 (dimensionless)
tight atom: polarisability = 25.0 bohr^3
tight atom: ionisation energy = 0.40 hartree
tight atom: C6 per site = 111.91 hartree bohr^6
tight atom: C3 = 0.4688 hartree bohr^3
tight atom: E = -0.003750 hartree
tight atom: E = -9.85 kJ/mol
tight atom: slope dln|E|/dlnI = 0.5000
tight atom: screened/pairwise = 0.8446
tight atom: screened E = -0.003167 hartree
loose atom: polarisability = 30.0 bohr^3
loose atom: ionisation energy = 0.30 hartree
loose atom: C6 per site = 115.10 hartree bohr^6
loose atom: C3 = 0.4821 hartree bohr^3
loose atom: E = -0.003857 hartree
loose atom: E = -10.13 kJ/mol
loose atom: slope dln|E|/dlnI = 0.5714
loose atom: screened/pairwise = 0.8379
loose atom: screened E = -0.003232 hartree
energy ratio loose/tight = 1.0286
equalising distance ratio loose/tight = 1.0094
loose atom moved to 5.10 bohr: E = -0.003635 hartree
s = sqrt(1+L/2) = 1.1180 (dimensionless)
surface mode frequency = 0.4472 hartree
screening bounds = 0.8000 to 0.8944 (dimensionless)
slab thickness = 15.0 bohr
finite slab/half-space = 0.9844 (dimensionless)
layer coefficient at x = 6 spacings = 0.4883
lattice/continuum at x = 5 bohr, on top = 0.7089
image field, normal unit dipole = 0.001200 bohr^-3
image field, parallel unit dipole = 0.000600 bohr^-3
two-shell loose atom: 22.0 bohr^3 at 0.30 hartree
two-shell loose atom: 8.0 bohr^3 at 1.00 hartree
two-shell loose atom: E = -0.004543 hartree
two-shell/formula = 1.1778
response at 0.20 hartree: E = -0.003000 hartree
low-response/formula = 0.7778
retardation length c/I, tight atom = 343 bohr
```
